Interface charge for a uniform tangential field on a finite strip

**The problem**

The plane y = 0 separates two uniform, isotropic dielectrics: permittivity ε₁ fills y > 0 and ε₂ fills y < 0. Neither contains free charge. Nothing varies along the third direction, so the problem is two-dimensional. A free charge σ(x) per unit area lies on the interface; field-induced polarization charge is not counted in it, because the permittivities already describe it. Neither medium is taken to have a spontaneous polarization. The tangential field on the interface is to be

E_x(x,0) = E₀ for |x| < a, and E_x(x,0) = 0 for |x| > a, with E₀ > 0.

The field must vanish at infinity and be square-integrable over any bounded region. The second condition excludes line charges and line dipoles hidden at the edges. The voltage across the strip is V = 2aE₀, with the left side at the higher potential. The regions |x| > a are equipotentials, so thin electrodes may occupy them; σ then includes the charge on both faces of each electrode.

**(a) Find the electric field in the upper half-space.**

In y > 0 the divergence and the curl of E vanish:

∂E_x/∂x = −∂E_y/∂y,  ∂E_x/∂y = ∂E_y/∂x.

These are the Cauchy–Riemann equations for real part E_x and imaginary part −E_y. Therefore f(z) = E_x − iE_y is an analytic function of z = x + iy. For z in the upper half-plane, Cauchy's formula gives

f(z) = (1/2πi) ∫ f(t) dt/(t − z),

where t runs along the real axis. The large closing semicircle contributes nothing because f vanishes at infinity. The conjugate point z* lies outside the contour, so

0 = ∫ f(t) dt/(t − z*).

The complex conjugate of this equation is 0 = ∫ f*(t) dt/(t − z). Dividing it by 2πi and adding it to Cauchy's formula produces f + f* = 2E_x in the numerator:

f(z) = (1/πi) ∫ E_x(t,0) dt/(t − z).

The tangential field alone thus fixes the whole field. For the strip,

f(z) = (E₀/πi) ∫₋ₐᵃ dt/(t − z) = (E₀/πi) ln[(z − a)/(z + a)].

Write z − a = r₁ exp(iθ₁) and z + a = r₂ exp(iθ₂), with both angles between 0 and π. The logarithm is ln(r₁/r₂) + i(θ₁ − θ₂), and dividing by i gives

E_x = (E₀/π)(θ₁ − θ₂),  E_y = (E₀/π) ln(r₁/r₂).

The difference θ₁ − θ₂ is the angle that the strip subtends at the observation point. On the interface it equals π inside the strip and 0 outside, as required.

**(b) Find the interface charge, and show that it is unique.**

Just above the interface r₁ = |x − a| and r₂ = |x + a|, so

E_y(x,0⁺) = (E₀/π) ln|(a − x)/(a + x)|.

In the lower half-space take the mirror image, with E_x even in y and E_y odd. It satisfies the same equations, has the same tangential field on the interface, and vanishes at infinity. Hence E_y(x,0⁻) = −E_y(x,0⁺). Gauss's law for a thin box around the interface gives

σ = ε₁E_y(x,0⁺) − ε₂E_y(x,0⁻) = (ε₁ + ε₂)E_y(x,0⁺),

and therefore

σ(x) = S ln|(a − x)/(a + x)|,  S = (ε₁ + ε₂)E₀/π.

The charge is positive on the left and negative on the right, which is the polarity that drives a field toward +x. The permittivities set the charge but not the field.

For uniqueness, take the difference of two solutions. Its tangential field on the interface is zero, so its potential there is constant. Subtract that constant and continue the upper potential into y < 0 as an odd function. The result is harmonic in the whole plane; local square-integrability excludes singular sources on the line. Its complex field is analytic everywhere and vanishes at infinity, so it is zero by Liouville's theorem. The same argument applies to the lower half-space. Without the condition at infinity the answer would not be unique: a uniform extra charge produces a purely normal field and leaves E_x on the interface unchanged.

**(c) How does the charge behave at the edges and far away, and how much charge is there?**

At a small distance s from the right edge, on either side of it, |a − x| = s and a + x ≈ 2a. Near the left edge the two factors exchange roles. Thus

σ ≈ S ln(s/2a) → −∞ at x = +a,

σ ≈ −S ln(s/2a) → +∞ at x = −a.

The normal field diverges in the same way. A uniform tangential field is therefore not a uniform total field. The two components are equal in size where ln[(a + x)/(a − x)] = π, that is, at x = a tanh(π/2) = 0.917a; there the total field is √2 E₀.

The divergence is integrable. The magnitude of the charge per unit length in the right half of the strip is

λ_in = S ∫₀ᵃ [ln(a + x) − ln(a − x)] dx.

The first integral is 2a ln(2a) − a ln a − a and the second is a ln a − a. Their difference gives

λ_in = 2aS ln 2.

Outside the strip the charge does not vanish. For x much larger than a,

σ ≈ −2aS/x.

Between x = a and x = b its magnitude per unit length is

λ_out = S[(b + a)ln(b + a) − (b − a)ln(b − a) − 2a ln(2a)],

which tends to 2aS[ln(b/2a) + 1] for b much larger than a. The charge on each side thus grows without limit, though slowly, as the electrodes are lengthened. The reason is the fixed voltage between the two outer regions: far away the field has magnitude V/(πr), and its flux through the interface accumulates logarithmically.

**(d) Start from the charge and recover the tangential field.**

A line charge λ on the interface produces a radial field of equal strength in both media. That field has no normal component on the interface away from the line, and its tangential component is continuous. Flux through two half-circles gives πr(ε₁ + ε₂)E = λ, so

E = λ/[π(ε₁ + ε₂)r].

Superposition gives

E_x(x,0) = [1/π(ε₁ + ε₂)] PV∫ σ(t) dt/(x − t),

where PV denotes the principal value at t = x. To see that this is the original field, note that both fields have E_y odd in y and carry the same σ, so both have E_y(x,0⁺) = σ/(ε₁ + ε₂). Their difference has no normal field on the interface. It can be continued evenly across the plane, and it vanishes by Liouville's theorem.

Direct quadrature at x/a = 0, 0.4, −0.85, 1.3 and −2.5 returned the prescribed values 1 or 0 with a largest error of 4.2×10⁻¹⁴ E₀. A finite-difference solution tested the dielectric weighting separately. It used relative permittivities 3 and 10, a mesh of a/16 and σ as the source, and left the interface potential free. The largest error in that potential was 0.0094 E₀a. With the charge made 20 % too large, it rose to 0.17 E₀a.

**(e) Replace each jump of E_x by a linear ramp of width w, centred on the edge. What happens to the divergence?**

The ramped profile is the original profile averaged over a window of width w. The relation between E_x and E_y is linear and unchanged by translation, so E_y is averaged in the same way. At x = a, for w much smaller than a, the factor a + x averages to 2a inside the logarithm up to small corrections. The singular factor averages to

(2/w) ∫₀^(w/2) ln u du = ln(w/2) − 1.

Hence

E_y(a,0⁺) ≈ (E₀/π)[ln(w/2) − 1 − ln(2a)] = −(E₀/π)[ln(4a/w) + 1].

The field is now finite. Making w ten times smaller at fixed E₀ and a raises its magnitude by (E₀/π)ln 10 = 0.73E₀. It is the abrupt jump of E_x that causes the divergence.

**(f) How do a finite covering layer and an anisotropic lower medium change σ?**

Resolve the interface potential into waves of wavenumber k. Since E_x(x,0) = (2E₀/π)∫₀^∞ sin(ka)cos(kx) dk/k, integration over x gives

φ(x,0) = −(2E₀/π) ∫₀^∞ sin(ka) sin(kx) dk/k².

In a uniform half-space each wave decays as exp(−ky) and contributes εkφ_k to the displacement leaving the interface, where φ_k is its amplitude.

Now let the upper medium be a layer of permittivity ε₁ and thickness h, covered by a half-space of permittivity ε_c. In the layer the potential is proportional to

exp(−ky) + r exp(−2kh) exp(ky).

At y = h the two terms are exp(−kh) and r exp(−kh). Continuity of potential and normal displacement requires ε₁(1 − r) = ε_c(1 + r), so r = (ε₁ − ε_c)/(ε₁ + ε_c). With q = exp(−2kh), the ratio of displacement to kφ_k at y = 0 is

ε_eff(k) = ε₁(1 − rq)/(1 + rq) = ε₁[1 + 2 Σₙ₌₁^∞ (−rq)ⁿ].

The change in charge is therefore

Δσ = −(2E₀/π) ∫₀^∞ [ε_eff(k) − ε₁] sin(ka) sin(kx) dk/k.

Write the product of sines as half the difference of cos[k(a − x)] and cos[k(a + x)]. Each exponential then integrates to one quarter of a logarithm, and

Δσ = −(ε₁E₀/π) Σₙ₌₁^∞ (−r)ⁿ ln{[(2nh)² + (a + x)²]/[(2nh)² + (a − x)²]}.

Every term is finite at x = ±a, and the series converges there because |r| < 1 and the logarithms decrease with n. The layer therefore leaves the coefficient of the edge divergence unchanged.

For a lower medium with permittivities ε_x and ε_y along the axes, a wave decaying as exp(κy) obeys ε_yκ² = ε_xk². Its displacement factor is ε_yκ = k√(ε_xε_y). Thus ε₂ is replaced by √(ε_xε_y) in σ.

**(g) Evaluate the result for a lateral gallium nitride device on sapphire, and estimate what the model omits.**

Take 1200 V across 12 µm, so a = 6 µm and E₀ = 1 MV/cm. The upper medium is silicon nitride with relative permittivity 7. Gallium nitride and sapphire below are both given the value 10. These are rough typical permittivities; the mean field is on the high side for a working device. With ε₀ = 8.854×10⁻¹⁴ F/cm,

S = 17 × (8.854×10⁻¹⁴ F/cm) × (10⁶ V/cm)/π = 0.479 µC/cm²,

or 2.99×10¹² elementary charges per cm². At x = a/2 the logarithm is −ln 3 = −1.099, so σ = −0.526 µC/cm², or −3.3×10¹² elementary charges per cm². At x = 0.9a the charge is −1.41 µC/cm², and at x = 0.99a it is −2.54 µC/cm².

The right half of the strip carries a charge of magnitude

λ_in = 0.4791 µC/cm² × 12×10⁻⁴ cm × ln 2 = 0.40 nC/cm.

An electrode 20 µm long, with b = 26 µm, carries 1.01 nC/cm in the ideal profile.

*Breakdown.* Let E_b = 3.3 MV/cm be a rough breakdown field of gallium nitride. Just inside the edge the total field reaches E_b when ln[(2a − s)/s] = π√(E_b²/E₀² − 1), which gives

s = 2a/{1 + exp[π√(E_b²/E₀² − 1)]} = 0.6 nm.

This is an atomic distance, where the continuum description fails. With a 20 nm ramp, 4a/w = 1200 and the normal field at the ramp centre is (7.09 + 1)/π = 2.58 MV/cm. The largest total field on the ramp is 2.64 MV/cm, or 0.80 of E_b. Comparing a local field with E_b is itself crude, because avalanche depends on the field along a path.

*Tunnelling.* Electrons can leave the low-potential electrode at x = +a. Assume a 1 eV barrier B, an effective mass m of 0.2 electron masses on both sides, and a uniform field F = 2.58 MV/cm. The barrier is then 3.9 nm wide at the Fermi level. Let E now be the energy of motion along the field, measured from the Fermi level. Summing the Fermi distribution over transverse motion gives the arrival rate, and the current density is

J = (e m k_BT/2π²ħ³) ∫ D(E) ln[1 + exp(−E/k_BT)] dE.

In the WKB approximation the decay integral through the triangular barrier gives

D = exp[−4√(2m)(B − E)^(3/2)/(3ħeF)] for E < B,

and D is set to 1 above the barrier. The result is about 100 A/cm² at 300 K and 150 A/cm² at 425 K. If these densities held over a 20 nm width, they would give about 20 and 30 µA per mm of electrode. Those currents are on the high side. The metal begins at the outer end of the ramp, where the normal field is only (E₀/π)[ln(2a/w) + 1] = 2.35 MV/cm, and the field falls further along the electrode. Because tunnelling depends exponentially on the field, this lowers the current strongly: integrating J with the local normal field along one face of the electrode gives about 1.5 µA per mm at 300 K and 3 µA per mm at 425 K. Image lowering, omitted here, raises these values by a factor of about two to four if the relative permittivity in the image force lies between 10 and 5. The currents are order-of-magnitude values. A barrier of 0.9 eV instead of 1 eV raises the integrated current at 300 K from 1.5 to about 13 µA per mm, and 1.1 eV lowers it to about 0.16 µA per mm. Replacing the parabolic mass by a two-band dispersion with a 3.4 eV gap raises it by a factor of about four. For a barrier near 1 eV, tunnelling can thus matter before the local field reaches E_b.

*Geometry and materials.* Each estimate below changes one assumption and keeps the others.

- If the nitride is 1 µm thick under an encapsulant of relative permittivity 4, the magnitude of σ(a/2) falls by 16 %.
- To gauge the effect of anisotropy, assume for illustration that the lower medium has relative permittivity 9.5 in the plane and 10.4 along the normal. Then √(9.5 × 10.4) = 9.94. Replacing 10 by this value lowers the magnitude of σ by 0.35 %.
- A metal plane 200 µm below, held at the mid potential, raises the magnitude of σ(a/2) by 0.04 %. Held at the potential of the low electrode, it requires an additional uniform positive charge ε₂V/(2d), where d is its depth. This is 1.7×10¹¹ elementary charges per cm².
- If the charge beyond the electrode ends is removed and the rest is unchanged, the field at the centre falls by (2E₀/π²)∫_b^∞ ln[(t + a)/(t − a)] dt/t. For b much larger than a this is about 4aE₀/(π²b). The full integral gives 9.4 % of E₀. Charge on a real electrode would redistribute.

A real buffer also violates the charge-free assumption. A net density of 10¹⁵ cm⁻³ over 3 µm amounts to 3×10¹¹ elementary charges per cm², or 10 % of S. At fixed thickness this fraction grows in proportion to the density, so 10¹⁶ cm⁻³ would make it comparable with S. The calculated σ then ceases to be an adequate design on its own, and the buffer charge must enter the field problem. Gallium nitride grown along its c axis also has a spontaneous polarization, commonly quoted as about 0.03 C/m², which the permittivity does not describe. It leaves a uniform bound sheet of about 2×10¹³ elementary charges per cm² at the interface, six to seven times S, with a sign set by the crystal polarity. A uniform sheet does not change E_x on the interface, but the calculated σ is then the sum of the free charge and this fixed sheet, not the free charge alone.

Computed results

```
voltage 1200 V, strip width 12 um
half-width a 6.0 um, tangential field E0 1.00 MV/cm
relative permittivity above 7.0, below 10.0
charge scale (eps1+eps2)E0/pi 0.4791 uC/cm2 = 2.990e+12 e/cm2
x/a 0.250: sigma -0.2447 uC/cm2 = -1.528e+12 e/cm2, Ey above -0.163 MV/cm
x/a 0.500: sigma -0.5264 uC/cm2 = -3.285e+12 e/cm2, Ey above -0.350 MV/cm
x/a 0.750: sigma -0.9323 uC/cm2 = -5.819e+12 e/cm2, Ey above -0.619 MV/cm
x/a 0.900: sigma -1.4108 uC/cm2 = -8.805e+12 e/cm2, Ey above -0.937 MV/cm
x/a 0.990: sigma -2.5361 uC/cm2 = -1.583e+13 e/cm2, Ey above -1.685 MV/cm
x/a 0.999: sigma -3.6415 uC/cm2 = -2.273e+13 e/cm2, Ey above -2.419 MV/cm
x/a 1.010: sigma -2.5409 uC/cm2 = -1.586e+13 e/cm2, Ey above -1.688 MV/cm
x/a 2.000: sigma -0.5264 uC/cm2 = -3.285e+12 e/cm2, Ey above -0.350 MV/cm
|Ey| equals E0 at x/a 0.9172
charge magnitude in half strip 0.3985 nC/cm
assumed electrode length 20 um, its charge magnitude 1.0143 nC/cm
rough GaN breakdown field 3.3 MV/cm
ideal total field reaches it 0.614 nm inside the edge
ramp width 20 nm: normal field at ramp centre 2.575 MV/cm
peak total field in ramp 2.643 MV/cm, fraction of breakdown 0.801
assumed barrier 1.0 eV, mass 0.20 m_e, barrier width at ramp centre 3.88 nm
tunnel current at 300 K: 99.2 A/cm2, over ramp width 19.8 uA/mm
tunnel current at 425 K: 154 A/cm2, over ramp width 30.7 uA/mm
nitride 1.0 um under encapsulant of permittivity 4.0: sigma(a/2) changes -16.02 %
GaN permittivity in plane 9.5, along axis 10.4, effective 9.940
sigma change from anisotropy -0.35 %
back metal at 200 um, mid potential: sigma(a/2) changes 0.040 %
back metal at low-electrode potential adds uniform charge 1.658e+11 e/cm2
buffer density 1.0e+15 /cm3 over 3 um: 3.00e+11 e/cm2, fraction of charge scale 0.100
field lost at centre if outer charge stops at electrode end 9.41 % of E0
test: largest Coulomb-integral error 4.2e-14 E0
test: grid potential error, isotropic 0.0094, anisotropic 0.0075 E0*a
test: grid potential error with charge 20 % too large 0.1714 E0*a
```
